# Charge and Orbital Hall Responses of Gapped Dirac Valleys: verification in Python

```python
"""Gapped Dirac valleys: opposite charge Hall terms, equal orbital Hall terms.

Intrinsic response under test, without the Hall terms that scattering adds in
the doped case, per valley tau = +1 or -1 and per spin, at zero temperature:
  charge Hall  sigma_yx   = tau * D / (2 M)              in e^2/h
  orbital Hall sigma^L_yx = -(m_e/m*) * (D/M)^3 / 6      in e/(2 pi)
D: half gap, M = max(|mu|, D), mu: chemical potential from midgap,
m* = hbar^2 D / V^2: band-edge mass, V = hbar * Dirac velocity (eV angstrom).
Orbital angular momentum L is in hbar, moments are in Bohr magnetons.
The electron charge is -e. Energies are in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

HB2M = const.hbar**2 / const.m_e / const.e * 1e20   # hbar^2/m_e, eV angstrom^2
KB = const.k / const.e                              # eV/K
A_LAT, HOP, D, MU = 2.5, 3.0, 0.05, 0.08
V = np.sqrt(3) / 2 * A_LAT * HOP
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ID = np.eye(2, dtype=complex)


def mul(a, b):
    """Product of stacks of 2x2 matrices."""
    return a[..., :, :1] * b[..., :1, :] + a[..., :, 1:] * b[..., 1:, :]


def dirac(kx, ky, tau, mass=D, alpha=0.0):
    """Hamiltonian and its k derivatives; alpha adds alpha*k^2 times identity."""
    x = np.asarray(kx, float)[..., None, None]
    y = np.asarray(ky, float)[..., None, None]
    h = V * (tau * x * SX + y * SY) + mass * SZ + alpha * (x**2 + y**2) * ID
    vx = V * tau * SX + 2 * alpha * x * ID
    vy = V * SY + 2 * alpha * y * ID
    return h, vx, vy


def responses(h, vx, vy):
    """Energies, first-order changes of v_y and of the orbital current, and L.

    The perturbation is +E_x x (electron in a field along x), per unit E_x.
    """
    e, u = np.linalg.eigh(h)
    ud = np.conj(np.swapaxes(u, -1, -2))
    vx, vy = mul(ud, mul(vx, u)), mul(ud, mul(vy, u))
    gap = e[..., 1] - e[..., 0]
    inv = np.zeros(h.shape)
    inv[..., 0, 1], inv[..., 1, 0] = -1 / gap, 1 / gap
    ax, ay = -1j * vx * inv, -1j * vy * inv          # interband position
    ang = 0.5 * (mul(ax, vy) + mul(vy, ax) - mul(ay, vx) - mul(vx, ay)) / HB2M
    jy = 0.5 * (mul(ang, vy) + mul(vy, ang))

    def change(op):
        return 2 * np.real(np.sum(op * inv * np.swapaxes(ax, -1, -2), axis=-1))

    return e, change(vy), change(jy), ang


def projector_geometry(kx, ky, tau, band, step=1e-5):
    """Berry curvature and moment from finite differences of projectors."""
    def proj(x, y):
        u = np.linalg.eigh(dirac(x, y, tau)[0])[1][:, band]
        return np.outer(u, u.conj())
    p = proj(kx, ky)
    px = (proj(kx + step, ky) - proj(kx - step, ky)) / (2 * step)
    py = (proj(kx, ky + step) - proj(kx, ky - step)) / (2 * step)
    h = dirac(kx, ky, tau)[0]
    e = np.linalg.eigvalsh(h)[band]
    curv = -2 * np.imag(np.trace(p @ px @ py))
    mom = 2 * np.imag(np.trace(p @ px @ (h - e * ID) @ py)) / HB2M
    return curv, mom


def valley_hall(tau, mu, kT=0.0, mass=D):
    """Charge (e^2/h) and orbital (e/2pi) Hall terms by summing responses."""
    edges = [0.0, 1 / D]
    if abs(mu) > D:
        edges.insert(1, 1 / abs(mu))
    nodes, weights = np.polynomial.legendre.leggauss(60)
    angle = 2 * np.pi * np.arange(8) / 8 + 0.1
    charge = orbital = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        s = 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo)   # s = 1/energy
        w = 0.5 * (hi - lo) * weights / (s**3 * V**2)   # equals k dk
        k = np.sqrt(1 / s**2 - D**2) / V
        kx, ky = np.outer(k, np.cos(angle)), np.outer(k, np.sin(angle))
        e, dv, dj, _ = responses(*dirac(kx, ky, tau, mass))
        occ = expit((mu - e) / kT) if kT > 0 else (e < mu).astype(float)
        charge -= np.sum(w * np.mean(np.sum(occ * dv, -1), -1))
        orbital += np.sum(w * np.mean(np.sum(occ * dj, -1), -1))
    return charge, orbital


BOND = A_LAT * np.array([[0, 1 / np.sqrt(3)], [0.5, -0.5 / np.sqrt(3)],
                         [-0.5, -0.5 / np.sqrt(3)]])


def lattice(kx, ky, mass, second=0.0):
    """Honeycomb lattice with sublattice energies +mass and -mass."""
    ph = [np.exp(1j * (kx * b[0] + ky * b[1])) for b in BOND]
    f = sum(ph)
    parts = [f] + [sum(1j * b[c] * p for b, p in zip(BOND, ph)) for c in (0, 1)]
    out = []
    for n, g in enumerate(parts):
        m = np.zeros(f.shape + (2, 2), complex)
        m[..., 0, 1], m[..., 1, 0] = -HOP * g, -HOP * np.conj(g)
        diag = second * (np.abs(f)**2 if n == 0 else 2 * np.real(np.conj(f) * g))
        m[..., 0, 0] = diag + (mass if n == 0 else 0)
        m[..., 1, 1] = diag - (mass if n == 0 else 0)
        out.append(m)
    return out


def lattice_hall(n, mass, second=0.0):
    """Filled valence band over the zone: (charge, orbital) total and near K."""
    b1 = 2 * np.pi / A_LAT * np.array([1, -1 / np.sqrt(3)])
    b2 = 2 * np.pi / A_LAT * np.array([0, 2 / np.sqrt(3)])
    j = np.arange(n)[None, :] / n
    total, near = np.zeros(2), np.zeros(2)
    for start in range(0, n, 30):
        i = np.arange(start, min(start + 30, n))[:, None] / n
        kx, ky = i * b1[0] + j * b2[0], i * b1[1] + j * b2[1]
        _, dv, dj, _ = responses(*lattice(kx, ky, mass, second))
        r3 = np.sqrt(3) / 2 * A_LAT
        side = (np.sin(kx * A_LAT) + np.sin(-kx * A_LAT / 2 + ky * r3)
                + np.sin(-kx * A_LAT / 2 - ky * r3))
        for store, mask in ((total, 1.0), (near, 0.5 * (1 - np.sign(side)))):
            store += [-np.sum(mask * dv[..., 0]), np.sum(mask * dj[..., 0])]
    scale = 2 * np.pi / (np.sqrt(3) / 2 * A_LAT**2 * n**2)
    return total * scale, near * scale


# Curvature and moment, both bands and both valleys, against closed forms
kF = np.sqrt(MU**2 - D**2) / V
geometry = {}
for tau in (1, -1):
    for k in (0.0, kF):
        kx, ky = tau * k * np.cos(0.7), tau * k * np.sin(0.7)
        en = np.sqrt(D**2 + (V * k)**2)
        _, dv, _, ang = responses(*dirac(kx, ky, tau))
        for band, sign in ((0, 1), (1, -1)):
            curv, mom = projector_geometry(kx, ky, tau, band)
            geometry[tau, k, band] = curv, mom
            assert np.isclose(curv, sign * tau * V**2 * D / (2 * en**3), rtol=1e-4)
            assert np.isclose(mom, -tau * V**2 * D / en**2 / HB2M, rtol=1e-4)
            assert np.isclose(-dv[band], curv, rtol=1e-4)
            assert np.isclose(-ang[band, band].real, mom, rtol=1e-4)
        assert abs(ang[0, 1]) < 1e-8
ang_asym = responses(*dirac(kF, 0.3 * kF, 1, alpha=1.0))[3]
assert abs(ang_asym[0, 1]) > 1e-3      # unequal bands give interband L

# Time reversal at arbitrary lattice momenta, with unequal bands
rng = np.random.default_rng(4)
q = rng.uniform(-1.5, 1.5, (2, 40))
_, dv1, dj1, l1 = responses(*lattice(q[0], q[1], 0.7, 0.3))
_, dv2, dj2, l2 = responses(*lattice(-q[0], -q[1], 0.7, 0.3))
assert np.allclose(dv1, -dv2, atol=1e-9) and np.max(np.abs(dv1)) > 1e-2
assert np.allclose(dj1, dj2, atol=1e-9)
for b in (0, 1):
    assert np.allclose(l1[:, b, b], -l2[:, b, b], atol=1e-9)

# Band-edge mass and Fermi-level mass from finite differences of the energy
def band_energy(k):
    return np.linalg.eigvalsh(dirac(k, 0.0, 1)[0])[1]


dk = 1e-4
edge_mass = HB2M * dk**2 / (band_energy(dk) - 2 * band_energy(0) + band_energy(-dk))
fermi_mass = HB2M * kF * 2 * dk / (band_energy(kF + dk) - band_energy(kF - dk))
assert np.isclose(edge_mass, HB2M * D / V**2, rtol=1e-3)
assert np.isclose(fermi_mass, HB2M * MU / V**2, rtol=1e-3)

# Valley Hall terms in the gap, with electrons and with holes
hall = {}
for mu in (0.0, MU, -MU, 0.07):
    m_eff = max(abs(mu), D)
    for tau in (1, -1):
        hall[tau, mu] = c, o = valley_hall(tau, mu)
        assert np.isclose(c, tau * D / (2 * m_eff), rtol=1e-6)
        assert np.isclose(o, -V**2 / (D * HB2M) * (D / m_eff)**3 / 6, rtol=1e-6)
    assert abs(hall[1, mu][0] + hall[-1, mu][0]) < 1e-7
unequal = hall[1, MU][0] + hall[-1, 0.07][0]
assert abs(unequal) > 0.01
broken = [valley_hall(tau, 0.0, mass=tau * D) for tau in (1, -1)]
broken_charge = broken[0][0] + broken[1][0]
broken_orbital = broken[0][1] + broken[1][1]
pair_gap = hall[1, 0.0][1] + hall[-1, 0.0][1]
pair_doped = hall[1, MU][1] + hall[-1, MU][1]
assert np.isclose(broken_charge, 1.0, rtol=1e-6)
assert np.isclose(broken_orbital, pair_gap, rtol=1e-6)

# Temperature: summed responses against thermal average of the closed form
thermal = {}
for temp in (77, 300):
    for mu in (0.0, MU):
        kT = KB * temp
        up, down = valley_hall(1, mu, kT), valley_hall(-1, mu, kT)
        assert abs(up[0] + down[0]) < 1e-7
        thermal[temp, mu] = up[1] / hall[1, 0.0][1]
        cuts = [-40.0] + [c for c in ((-D - mu) / kT, (D - mu) / kT)
                          if -40 < c < 40] + [40.0]

        def averaged(x):
            m_eff = max(abs(mu + kT * x), D)
            return (D / m_eff)**3 / (4 * np.cosh(x / 2)**2)
        ref = sum(quad(averaged, a, b, limit=200)[0]
                  for a, b in zip(cuts[:-1], cuts[1:]))
        assert np.isclose(thermal[temp, mu], ref, rtol=1e-5)

# Whole-zone lattice against the two-valley result
lat_total, lat_near = lattice_hall(810, D)
lat_dev = lat_total[1] / pair_gap - 1
assert abs(lat_total[0]) < 1e-6
assert abs(lat_near[0] - 0.5) < 0.02
assert np.isclose(lat_near[1], lat_total[1] / 2, rtol=1e-3)
assert abs(lat_dev) < 0.005
wide_total, _ = lattice_hall(150, 1.0)
wide_dev = wide_total[1] / (-2 * V**2 / (1.0 * HB2M) / 6) - 1
assert abs(wide_dev) > 5 * abs(lat_dev)
asym_total, _ = lattice_hall(810, D, 0.1 * HOP)
asym_dev = asym_total[1] / lat_total[1] - 1
assert abs(asym_total[0]) < 1e-6

# Carrier density (two valleys, two spins) against a count of lattice states
density = kF**2 / np.pi
grid = np.linspace(-0.02, 0.02, 1201)
gx, gy = np.meshgrid(grid + 4 * np.pi / (3 * A_LAT), grid)
fsum = sum(np.exp(1j * (gx * b[0] + gy * b[1])) for b in BOND)
count = np.sum(np.sqrt(D**2 + HOP**2 * np.abs(fsum)**2) < MU)
assert np.isclose(4 * count * (grid[1] - grid[0])**2 / (4 * np.pi**2),
                  density, rtol=0.01)

# Tunnelling probability exp(-pi D^2/(V e field)) against time evolution
g2 = 0.4


def two_level(s):
    return s * SX + np.sqrt(g2) * SZ


start_state = np.linalg.eigh(two_level(-40.0))[1][:, 0].astype(complex)
run = solve_ivp(lambda s, y: -1j * (two_level(s) @ y), (-40, 40), start_state,
                method="DOP853", rtol=1e-8, atol=1e-10)
upper = np.linalg.eigh(two_level(40.0))[1][:, 1]
jump = abs(np.vdot(upper, run.y[:, -1]))**2
assert abs(jump - np.exp(-np.pi * g2)) < 3e-3

FIELD = 0.001                                       # MV/cm
field_scale = D**2 / V * 100                        # V/angstrom to MV/cm
tunnel = np.exp(-np.pi * field_scale / FIELD)
MOBILITY = 1.0e4                                    # cm^2/(V s), rough
broadening = const.hbar / (MOBILITY * 1e-4 * fermi_mass * const.m_e)
to_uS = const.e**2 / const.h * 1e6

print(f"lattice constant                    {A_LAT:.2f} angstrom")
print(f"hopping                             {HOP:.2f} eV")
print(f"hbar times Dirac velocity           {V:.4f} eV angstrom")
print(f"full gap 2D                         {2*D:.3f} eV")
print(f"hbar^2/m_e                          {HB2M:.4f} eV angstrom^2")
print(f"band-edge mass                      {edge_mass:.5f} m_e")
print(f"chemical potential, doped case      {MU:.3f} eV from midgap")
print(f"Fermi wavevector                    {kF:.5f} 1/angstrom")
print(f"carrier density                     {density*1e16:.3e} 1/cm^2")
for tau in (1, -1):
    for k, name in ((0.0, "k=0 "), (kF, "k=kF")):
        cv, mv = geometry[tau, k, 0]
        cc, mc = geometry[tau, k, 1]
        print(f"valley {tau:+d} {name} curvature val, cond  {cv:.1f}, {cc:.1f} angstrom^2")
        print(f"valley {tau:+d} {name} moment val, cond     {mv:.2f}, {mc:.2f} mu_B")
for mu, name in ((0.0, "gap  "), (MU, "doped")):
    for tau in (1, -1):
        c, o = hall[tau, mu]
        print(f"{name} valley {tau:+d} charge Hall, per spin  {c:+.4f} e^2/h")
        print(f"{name} valley {tau:+d} orbital Hall, per spin {o:+.3f} e/(2pi)")
for val, name in ((pair_gap, "gap  "), (pair_doped, "doped")):
    print(f"{name} orbital Hall, 2 valleys 2 spins {2*val:+.3f} e/(2pi)")
    print(f"{name} same times e/hbar               {2*val*to_uS:+.1f} uS")
print(f"charge Hall, mu=0.08 and 0.07 eV    {unequal:+.4f} e^2/h per spin")
print(f"mass tau*D: charge Hall, 2 valleys  {broken_charge:+.4f} e^2/h per spin")
print(f"mass tau*D: orbital Hall, 2 valleys {broken_orbital:+.3f} e/(2pi) per spin")
for temp in (77, 300):
    print(f"{temp} K orbital Hall / cold gap value: gap {thermal[temp, 0.0]:.4f},"
          f" doped {thermal[temp, MU]:.4f}")
print(f"cold doped / cold gap orbital Hall  {pair_doped/pair_gap:.4f}")
print(f"lattice half-zone charge Hall at K  {lat_near[0]:+.4f} e^2/h per spin")
print(f"lattice change of orbital Hall      {100*lat_dev:+.3f} percent")
print(f"same for half gap 1 eV              {100*wide_dev:+.2f} percent")
print(f"second-neighbour hopping            {0.1*HOP:.2f} eV")
print(f"its change of orbital Hall          {100*asym_dev:+.4f} percent")
print(f"drive field                         {FIELD:.4f} MV/cm")
print(f"tunnelling field scale D^2/(e V)    {field_scale:.4f} MV/cm")
print(f"tunnelling probability per passage  {tunnel:.1e}")
print(f"rough mobility                      {MOBILITY:.0f} cm^2/(V s)")
print(f"mass at Fermi level                 {fermi_mass:.5f} m_e")
print(f"disorder broadening hbar/time       {broadening:.4f} eV")
print(f"Fermi level above band edge         {MU-D:.4f} eV")
print("all good")
```

Running it gives:

```
lattice constant                    2.50 angstrom
hopping                             3.00 eV
hbar times Dirac velocity           6.4952 eV angstrom
full gap 2D                         0.100 eV
hbar^2/m_e                          7.6200 eV angstrom^2
band-edge mass                      0.00903 m_e
chemical potential, doped case      0.080 eV from midgap
Fermi wavevector                    0.00961 1/angstrom
carrier density                     2.943e+11 1/cm^2
valley +1 k=0  curvature val, cond  8437.5, -8437.5 angstrom^2
valley +1 k=0  moment val, cond     -110.73, -110.73 mu_B
valley +1 k=kF curvature val, cond  2059.9, -2059.9 angstrom^2
valley +1 k=kF moment val, cond     -43.25, -43.25 mu_B
valley -1 k=0  curvature val, cond  -8437.5, 8437.5 angstrom^2
valley -1 k=0  moment val, cond     110.73, 110.73 mu_B
valley -1 k=kF curvature val, cond  -2059.9, 2059.9 angstrom^2
valley -1 k=kF moment val, cond     43.25, 43.25 mu_B
gap   valley +1 charge Hall, per spin  +0.5000 e^2/h
gap   valley +1 orbital Hall, per spin -18.455 e/(2pi)
gap   valley -1 charge Hall, per spin  -0.5000 e^2/h
gap   valley -1 orbital Hall, per spin -18.455 e/(2pi)
doped valley +1 charge Hall, per spin  +0.3125 e^2/h
doped valley +1 orbital Hall, per spin -4.506 e/(2pi)
doped valley -1 charge Hall, per spin  -0.3125 e^2/h
doped valley -1 orbital Hall, per spin -4.506 e/(2pi)
gap   orbital Hall, 2 valleys 2 spins -73.819 e/(2pi)
gap   same times e/hbar               -2859.8 uS
doped orbital Hall, 2 valleys 2 spins -18.022 e/(2pi)
doped same times e/hbar               -698.2 uS
charge Hall, mu=0.08 and 0.07 eV    -0.0446 e^2/h per spin
mass tau*D: charge Hall, 2 valleys  +1.0000 e^2/h per spin
mass tau*D: orbital Hall, 2 valleys -36.910 e/(2pi) per spin
77 K orbital Hall / cold gap value: gap 0.9997, doped 0.2809
300 K orbital Hall / cold gap value: gap 0.8526, doped 0.4166
cold doped / cold gap orbital Hall  0.2441
lattice half-zone charge Hall at K  +0.4934 e^2/h per spin
lattice change of orbital Hall      -0.017 percent
same for half gap 1 eV              -6.95 percent
second-neighbour hopping            0.30 eV
its change of orbital Hall          +0.0495 percent
drive field                         0.0010 MV/cm
tunnelling field scale D^2/(e V)    0.0385 MV/cm
tunnelling probability per passage  3.1e-53
rough mobility                      10000 cm^2/(V s)
mass at Fermi level                 0.01445 m_e
disorder broadening hbar/time       0.0080 eV
Fermi level above band edge         0.0300 eV
all good
```
